# Donor clustering and contact resistivity: an inverse problem

## Data

Three Sb-doped n-Si layers are annealed at 900 °C and given the same metal contact. The table lists total Sb concentration $N$, electron density $n$ and specific contact resistivity $\rho$ at $T$ = 77 K. The readings are made for this exercise and rounded.

| Sample | $N$ (cm⁻³) | $n$ (cm⁻³) | $\rho$ (Ω cm²) |
|---|---|---|---|
| 1 | 10²⁰ | 4.4 × 10¹⁹ | 4.8 × 10⁻⁶ |
| 2 | 3.0 × 10²⁰ | 6.2 × 10¹⁹ | 1.1 × 10⁻⁶ |
| 3 | 8.0 × 10²⁰ | 8.2 × 10¹⁹ | 4.0 × 10⁻⁷ |

The relative standard errors are independent: $\sigma_N$ = 3 %, $\sigma_n$ = 2 %, $\sigma_\rho$ = 10 %.

**Task.** From samples 1 and 3 infer the cluster size $m$, the mass-action constant $K$, the barrier height $\phi$ and the prefactor $\rho_0$, with errors. Check against sample 2, and find the gain from doubling its dose.

## Premises

1. Each Sb atom is either an ionised donor or part of a neutral cluster formed from $m\ge1$ donors and $m$ electrons. Holes, acceptors and precipitates are omitted.
2. Clusters equilibrate during the anneal with ideal activities. They are frozen on cooling and stay neutral up to the interface.
3. The barrier is a uniform depletion layer without image force. Electrons cross it by field emission, treated in the WKB approximation at the bulk band edge, which is identified with the Fermi level.
4. The energy $\phi$ and the prefactor $\rho_0$ are independent of doping.

The tunnelling mass is assumed to be $m_t$ = 0.3 $m_e$. The permittivity is $\varepsilon$ = 11.7 $\varepsilon_0$ (compiled room-temperature value, Ioffe Institute), taken as independent of temperature. The elementary charge is $q$.

## Forward model

Neutrality makes the ionised-donor density equal to $n$. Mass action then gives a cluster concentration $Kn^m n^m$, and the Sb balance is

$$N=n+mKn^{2m}. \tag{1}$$

Poisson's equation gives the barrier $U(x)=\phi(1-x/W)^2$ with $W=\sqrt{2\varepsilon\phi/(q^2n)}$. The transmission is $e^{-S}$, with

$$S=\frac{2}{\hbar}\int_0^W\sqrt{2m_tU}\,dx=\frac{W\sqrt{2m_t\phi}}{\hbar}=\frac{\phi}{E_{00}},\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{n}{m_t\varepsilon}}.$$

Taking the contact conductance proportional to the transmission,

$$\rho=\rho_0\,e^{\phi/E_{00}}. \tag{2}$$

Let $f=n/N$ be the active fraction. Equation (1) gives $d\ln N/d\ln n=f+2m(1-f)$. Since $S\propto n^{-1/2}$,

$$\gamma\equiv-\frac{d\ln S}{d\ln N}=\frac{1}{2\,[f+2m(1-f)]}. \tag{3}$$

For $f\to1$, $S\propto N^{-1/2}$. At high dose the cluster term dominates (1), so $f\to0$ and

$$n\simeq\left(\frac{N}{mK}\right)^{1/(2m)},\qquad S\propto\phi\,K^{1/(4m)}N^{-1/(4m)}. \tag{4}$$

In this limit $\rho(N)$ contains $\phi$ and $K$ as a single product; the readings of $n$ separate them.

## Inversion

Write (1) as $N-n=mKn^{2m}$ and divide sample 3 by sample 1:

$$m=\frac{1}{2L}\ln\frac{N_3-n_3}{N_1-n_1},\qquad L=\ln\frac{n_3}{n_1}.$$

This gives $m$ = 2.05, and the nearest integer is 2. With $m=2$, each sample yields $K_i=(N_i-n_i)/(2n_i^4)$. Take $K=\sqrt{K_1K_3}$.

The values of $E_{00}$ are $E_1$ = 65.7 meV and $E_3$ = 89.7 meV. The smaller is 9.9 times $k_BT$, consistent with the field-emission condition $E_{00}\gg k_BT$. From (2),

$$\phi=\frac{\ln(\rho_1/\rho_3)}{1/E_1-1/E_3},\qquad \rho_0=\rho_1e^{-\phi/E_1}.$$

The exponents are then $S_1$ = 9.29 and $S_3$ = 6.81.

## Error propagation

Work to first order, with logarithms taken in fixed units.

**Cluster parameters.** Varying $\ln(N-n)=\ln(mK)+2m\ln n$ gives

$$\delta\ln(mK)+2\ln n_i\,\delta m=u_i,\qquad u_i=\frac{\delta\ln N_i}{1-f_i}-g_i\,\delta\ln n_i,$$

where $g_i=2m+f_i/(1-f_i)$. The $u_i$ are independent, with variances $\sigma_{u_i}^2=\sigma_N^2/(1-f_i)^2+g_i^2\sigma_n^2$. These diverge as $f_i\to1$, where $N-n$ is a small difference of two readings.

Subtraction gives $\delta m=(u_3-u_1)/(2L)$. With $m$ fixed, averaging gives $\delta\ln K=(u_1+u_3)/2$. Hence

$$\sigma_m=\frac{\sqrt{\sigma_{u_1}^2+\sigma_{u_3}^2}}{2L},\qquad \sigma_{\ln K}=\frac{\sqrt{\sigma_{u_1}^2+\sigma_{u_3}^2}}{2}.$$

The first is evaluated at the fitted $m$, the second at $m=2$.

**Contact parameters.** Varying (2) gives

$$\delta\ln\rho_0+S_i\,\delta\ln\phi=v_i,\qquad v_i=\delta\ln\rho_i+\tfrac12S_i\,\delta\ln n_i,$$

with variances $\sigma_{v_i}^2=\sigma_\rho^2+S_i^2\sigma_n^2/4$. Solving the two equations,

$$\delta\ln\phi=\frac{v_1-v_3}{S_1-S_3},\qquad \delta\ln\rho_0=\frac{S_1v_3-S_3v_1}{S_1-S_3},$$

so that

$$\sigma_{\ln\phi}=\frac{\sqrt{\sigma_{v_1}^2+\sigma_{v_3}^2}}{S_1-S_3},\qquad \sigma_{\ln\rho_0}=\frac{\sqrt{S_3^2\sigma_{v_1}^2+S_1^2\sigma_{v_3}^2}}{S_1-S_3}.$$

| Parameter | Estimate | Standard error |
|---|---|---|
| $m$ | 2.05 | 0.12 |
| $K$ (for $m=2$) | 7.7 × 10⁻⁶⁰ cm⁹ | 7.1 % |
| $\phi$ | 0.611 eV | 0.045 eV |
| $\rho_0$ | 4.4 × 10⁻¹⁰ Ω cm² | a factor of 1.8 |

The fitted $m$ lies within one standard error of 2, and more than five from 1 or 3: the clusters hold two donors. The data fix the product $\phi\sqrt{m_t}$, so the barrier is the model's value, and a change of the assumed mass shifts it by $\delta\ln\phi=-\tfrac12\delta\ln m_t$.

## Check and return on doping

For sample 2, equations (1) and (2) predict $n$ = 6.27 × 10¹⁹ cm⁻³ and $\rho$ = 1.07 × 10⁻⁶ Ω cm². Both lie within one standard error of the readings.

Doubling that dose raises $n$ by a factor of 1.22 and lowers $\rho$ by a factor of 2.1. At constant active fraction, $n$ would double and $\rho$ would fall by a factor of 9.8.

By (3), $\gamma$ drops from 0.187 in sample 1 to 0.135 in sample 3, approaching $1/(4m)=1/8$. In the limit (4), halving the field-emission exponent takes $2^{4m}$ = 256 times the dose, against 4 times without clustering.